**Inverse-volume error of a Yukawa-screened periodic charge**

Dropping the zero-wavevector term changes the energy of a charge `Z` in a cubic cell of side `L` by `-2πZ²C/(κ²L³)` plus the direct image energy, relative to the isolated charge. Here `C = e²/(4πε₀ε_r)` and `κ` is the inverse screening length. The program asserts this for Gaussian charges by comparing reciprocal sums with a real-space isolated energy plus the formula, for five cell sizes. It also asserts the inverse-cube power, the far potential, the equivalence to a uniform background, the absence of the term for a neutral pair, and the crossover to the Madelung error. For a rough model of heavily n-doped SiC with a 4 nm cell, the output shows an image energy of 0.18 meV and a missing term of −5.32 meV. For a point charge with local (wavevector-independent) screening, the first correction beyond linear screening, asserted by two routes, is +4.09 meV and has the same volume dependence. It is only the cubic term, not the full nonlinear shift. The SiC numbers therefore illustrate the error and do not predict a defect energy.

## Numerical check

```python
# RESULT UNDER TEST
# A charge Z in a periodic cubic cell (side L, volume L^3) interacts through
# Z^2 C exp(-kappa r)/r.  Dropping the zero-wavevector term of the reciprocal
# sum changes its energy, relative to the isolated charge, by
#   -2 pi Z^2 C/(kappa^2 L^3) + (Z^2 C/2) sum_{R != 0} exp(-kappa R)/R .
# C = e^2/(4 pi eps0 eps_r); kappa = inverse screening length;
# R = lattice vectors; s = width of a Gaussian charge used for convergence.
# First part: reduced units C = kappa = Z = 1.  Second part: nm and eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, expit

pi = np.pi


def shell_counts(nmax):
    """Number of integer vectors with squared length m, for m <= nmax^2."""
    n2 = np.arange(-nmax, nmax + 1) ** 2
    m = n2[:, None, None] + n2[None, :, None] + n2[None, None, :]
    return np.bincount(m.ravel())[: nmax ** 2 + 1]


def image_sum(L, kappa):
    """Direct sum of exp(-kappa R)/R over all nonzero lattice vectors."""
    counts = shell_counts(int(np.ceil(36 / (kappa * L))) + 1)
    R = L * np.sqrt(np.arange(1, len(counts)))
    return np.sum(counts[1:] * np.exp(-kappa * R) / R)


def reciprocal_weights(L, width2):
    """exp(-width2 G^2)/(G^2+1) on a reciprocal grid, with integer indices."""
    nmax = int(np.ceil(6 / np.sqrt(width2) * L / (2 * pi)))
    n = np.arange(-nmax, nmax + 1)
    nx, ny, nz = np.meshgrid(n, n, n, indexing="ij", sparse=True)
    G2 = (2 * pi / L) ** 2 * (nx ** 2 + ny ** 2 + nz ** 2)
    return np.exp(-width2 * G2) / (G2 + 1), nx, ny, nz, nmax


# ---------- reduced units: the central formula ----------
s = 0.3
smear = np.exp(s ** 2)          # factor on distant images of Gaussian charges
pair_norm = (4 * pi * s ** 2) ** -1.5
E_isolated = 0.5 * quad(lambda r: 4 * pi * r * pair_norm
                        * np.exp(-r ** 2 / (4 * s ** 2) - r), 0, 12 * s,
                        epsabs=1e-13, epsrel=1e-13)[0]
background_integral = quad(lambda r: 4 * pi * r * np.exp(-r), 0, 60,
                           epsabs=1e-12, epsrel=1e-12)[0]
print("REDUCED UNITS (C = kappa = Z = 1), Gaussian width", s)
print(f"isolated self-energy: {E_isolated:.6f}")
print("L | error, G=0 dropped | error, G=0 kept | -2 pi/L^3")
dropped_error = {}
for L in (4, 6, 8, 10, 12):
    w, nx, ny, nz, nmax = reciprocal_weights(L, s ** 2)
    kept = 2 * pi / L ** 3 * w.sum() - E_isolated
    w[nmax, nmax, nmax] = 0.0
    dropped = 2 * pi / L ** 3 * w.sum() - E_isolated
    images = 0.5 * smear * image_sum(L, 1.0)
    assert abs(dropped - (-2 * pi / L ** 3 + images)) < 1e-9
    assert abs(kept - images) < 1e-9
    # same energy from a uniform background: charge-background + self part
    background = (-1 + 0.5) * background_integral / L ** 3
    assert abs(dropped - (background + images)) < 1e-9
    dropped_error[L] = dropped
    print(f"{L:2d} | {dropped:.4e} | {kept:.4e} | {-2 * pi / L ** 3:.4e}")
slope = np.log(dropped_error[12] / dropped_error[10]) / np.log(12 / 10)
assert abs(slope + 3) < 0.03    # remaining images at L = 10 bend it slightly
print(f"power of L between L=10 and 12: {slope:.3f}")

# potential at the cell corner, far from the charge
L = 10
w, nx, ny, nz, nmax = reciprocal_weights(L, s ** 2 / 2)
w[nmax, nmax, nmax] = 0.0
corner = 4 * pi / L ** 3 * np.sum(w * (1 - 2 * ((nx + ny + nz) % 2)))
h = np.arange(-5, 5) + 0.5
Rc = L * np.sqrt(h[:, None, None] ** 2 + h[None, :, None] ** 2 + h ** 2)
corner_tails = np.exp(s ** 2 / 2) * np.sum(np.exp(-Rc) / Rc)
assert abs(corner - (-4 * pi / L ** 3 + corner_tails)) < 1e-9
print(f"corner potential, L=10: {corner:.5f}; "
      f"-4 pi/L^3: {-4 * pi / L ** 3:.5f}")

# neutral pair (+1, -1) a distance d apart: no inverse-volume term
L, d = 12, 4.0
w, nx, ny, nz, nmax = reciprocal_weights(L, s ** 2)
w[nmax, nmax, nmax] = 0.0
E_pair = 2 * pi / L ** 3 * np.sum(w * (2 - 2 * np.cos(2 * pi * nx * d / L)))
pair_error = E_pair - (2 * E_isolated - smear * np.exp(-d) / d)
n = np.arange(-4, 5)
X, Y, Zc = np.meshgrid(n * L, n * L, n * L, indexing="ij")
away = (X ** 2 + Y ** 2 + Zc ** 2) > 0
Rd = np.sqrt((X - d) ** 2 + Y ** 2 + Zc ** 2)[away]
pair_images = smear * (image_sum(L, 1.0) - np.sum(np.exp(-Rd) / Rd))
assert abs(pair_error - pair_images) < 1e-9
print(f"neutral pair error, L=12, d=4: {pair_error:.3e}")

# crossover to the unscreened Madelung error
a = 2.0
c = shell_counts(8)
m = np.arange(1, len(c))
alpha = -(np.sum(c[1:] * erfc(a * np.sqrt(m)) / np.sqrt(m))
          + np.sum(c[1:] * np.exp(-pi ** 2 * m / a ** 2) / (pi * m))
          - pi / a ** 2 - 2 * a / np.sqrt(pi))
c = shell_counts(60)
m = np.arange(1, len(c), dtype=float)
c_quad = 4 * pi / (2 * pi) ** 4 * (np.sum(c[1:] / m ** 2) + 4 * pi / 60)
x = 0.5
f_direct = 4 * pi / x ** 2 - image_sum(1.0, x)
f_series = alpha - x + c_quad * x ** 2
assert abs(f_direct - f_series) < 2e-4   # omitted x^4 term is about 1e-4
print(f"Madelung constant alpha: {alpha:.6f}; c: {c_quad:.4f}")
print(f"f(0.5) direct: {f_direct:.5f}; small-x series: {f_series:.5f}")

# ---------- heavily n-doped SiC, rough round parameters ----------
n_carrier, eps_r, mass, valleys, T, Z = 0.1, 10.0, 0.4, 3, 300.0, 1
kB = sc.k / sc.e
kT = kB * T
C_vac = sc.e / (4 * pi * sc.epsilon_0) * 1e9            # eV nm
C = C_vac / eps_r
h2m_free = sc.hbar ** 2 / (2 * sc.m_e * sc.e) * 1e18     # eV nm^2
h2m = h2m_free / mass
dos = valleys / (2 * pi ** 2) * h2m ** -1.5             # states = dos*sqrt(E)
u = np.linspace(0, np.sqrt(2.5), 5001)                  # u = sqrt(E)
wt = np.full(u.size, u[1])
wt[[0, -1]] *= 0.5


def density(mu, kT):
    return dos * np.sum(wt * 2 * u ** 2 * expit((mu - u ** 2) / kT))


def compressibility(mu, kT):
    """dn/dmu in 1/(eV nm^3), after integration by parts."""
    return dos * np.sum(wt * expit((mu - u ** 2) / kT))


def fermi_level(n, kT):
    return brentq(lambda mu: density(mu, kT) - n, -1, 1, xtol=1e-14)


mu = fermi_level(n_carrier, kT)
dndmu = compressibility(mu, kT)
step = 1e-4
numeric = (density(mu + step, kT) - density(mu - step, kT)) / (2 * step)
assert abs(numeric / dndmu - 1) < 1e-4
kappa = np.sqrt(4 * pi * C * dndmu)
cloud = quad(lambda r: kappa ** 2 * r * np.exp(-kappa * r), 0, 60 / kappa)[0]
assert abs(cloud - 1) < 1e-8
print("HEAVILY n-DOPED SiC, rough parameters")
print(f"carriers: {n_carrier * 1e21:.1e} cm^-3; eps_r: {eps_r}; T: {T} K")
print(f"valleys: {valleys}; mass per valley: {mass} m_e; Z: {Z}")
print(f"C: {C:.5f} eV nm; kT: {kT:.5f} eV")
print(f"Fermi level above band edge: {mu:.4f} eV")
print(f"dn/dmu: {dndmu:.4f} per eV nm^3")
print(f"screening length: {1 / kappa:.4f} nm; kappa: {kappa:.4f} nm^-1")
print(f"carriers in the full screening cloud: {cloud:.6f}")


def zero_term(L, compress):
    return -Z ** 2 / (2 * L ** 3 * compress)


print("L nm | carriers | kappa L | images meV | G=0 term meV | sum meV")
for L in (2.0, 3.0, 4.0, 5.0, 6.0):
    im = 0.5 * Z ** 2 * C * image_sum(L, kappa)
    z0 = zero_term(L, dndmu)
    assert abs(z0 / (-2 * pi * Z ** 2 * C / (kappa ** 2 * L ** 3)) - 1) < 1e-10
    f = 4 * pi / (kappa * L) ** 2 - image_sum(1.0, kappa * L)
    assert abs((im + z0) / (-Z ** 2 * C * f / (2 * L)) - 1) < 1e-9
    print(f"{L:.0f} | {n_carrier * L ** 3:.2f} | {kappa * L:.3f} | "
          f"{1e3 * im:.5f} | {1e3 * z0:.4f} | {1e3 * (im + z0):.4f}")
L = 4.0
z4 = zero_term(L, dndmu)
print(f"unscreened Madelung error, 4 nm: "
      f"{-1e3 * alpha * Z ** 2 * C / (2 * L):.2f} meV")

# ---------- size of neglected effects ----------
print("NEGLECTED EFFECTS (4 nm cell unless stated)")
slope_f = expit((mu - u ** 2) / kT) * expit((u ** 2 - mu) / kT) / kT
k_of_u = u[1:] / np.sqrt(h2m)


def lindhard_ratio(q):
    """Static thermal free-carrier response at q divided by that at q = 0."""
    if q == 0:
        return 1.0
    y = q / (2 * k_of_u)
    log = np.log((1 + y) / np.maximum(np.abs(1 - y), 1e-300))
    shape = 0.5 + (1 - y ** 2) / (4 * y) * log
    return dos * np.sum(wt[1:] * 2 * u[1:] ** 2 * shape * slope_f[1:]) / dndmu


q_test = 40.0                   # large-q law: response -> 2 n/(h2m q^2)
large_q = 2 * n_carrier / (h2m * q_test ** 2) / dndmu
assert abs(lindhard_ratio(q_test) / large_q - 1) < 5e-3
assert abs(lindhard_ratio(1e-3) - 1) < 1e-4

width = 0.1                     # nm, Gaussian charge for both screenings
node, weight = np.polynomial.legendre.leggauss(600)
q_node = 3 / width * (node + 1)
q_weight = 3 / width * weight
g_node = np.array([lindhard_ratio(q) for q in q_node])


def image_energy_reciprocal(L, lindhard):
    """Full lattice sum minus isolated integral, for either screening."""
    counts = shell_counts(int(np.ceil(6 / width * L / (2 * pi))))
    G = 2 * pi / L * np.sqrt(np.arange(len(counts)))
    g = np.array([lindhard_ratio(q) for q in G]) if lindhard else 1.0
    gi = g_node if lindhard else 1.0
    lattice = np.sum(counts * np.exp(-(G * width) ** 2)
                     / (G ** 2 + kappa ** 2 * g)) / L ** 3
    single = np.sum(q_weight * q_node ** 2 * np.exp(-(q_node * width) ** 2)
                    / (q_node ** 2 + kappa ** 2 * gi)) / (2 * pi ** 2)
    return 2 * pi * Z ** 2 * C * (lattice - single)


for size in (4.0, 6.0):
    yuk = image_energy_reciprocal(size, False)
    direct = (0.5 * Z ** 2 * C * np.exp((kappa * width) ** 2)
              * image_sum(size, kappa))
    assert abs(yuk - direct) < 1e-9
    lin = image_energy_reciprocal(size, True)
    print(f"images, {size:.0f} nm, Gaussian charge: Yukawa {1e3 * yuk:.4f}, "
          f"Lindhard {1e3 * lin:.4f} meV")

# cubic response: direct third-order term against the thermodynamic route
dn = 0.002
mu_p, mu_m = (fermi_level(n_carrier + sgn * dn, kT) for sgn in (1, -1))
mu_second = (mu_p - 2 * mu + mu_m) / dn ** 2
cloud_squared = quad(lambda r: 4 * pi * r ** 2 * (
    kappa ** 2 * np.exp(-kappa * r) / (4 * pi * r)) ** 2, 0, 40 / kappa)[0]
cubic = -0.5 * Z ** 3 * mu_second * cloud_squared / L ** 3
kap_p, kap_m = (np.sqrt(4 * pi * C * compressibility(v, kT))
                for v in (mu_p, mu_m))
cubic_thermo = 0.5 * Z ** 3 * C * (kap_p - kap_m) / (2 * dn) / L ** 3
assert abs(cubic / cubic_thermo - 1) < 5e-3   # finite-difference step error
print(f"local cubic-response 1/volume term: {1e3 * cubic:.3f} meV "
      f"(other route {1e3 * cubic_thermo:.3f})")
ratio = C * kappa * np.exp(-1) * dndmu / n_carrier
print(f"local linear induced/mean density at one screening length: {ratio:.3f}")
shift_full = mu - fermi_level(n_carrier - Z / L ** 3, kT)
print(f"Fermi-level shift: linear {1e3 * Z / (L ** 3 * dndmu):.3f}, "
      f"full {1e3 * shift_full:.3f} meV")
mu_x = -C * (3 * n_carrier / valleys / pi) ** (1 / 3)
exchange = dndmu * mu_x / (3 * n_carrier)
print(f"relative change of G=0 term by 0 K exchange, thermal dn/dmu: {exchange:.3f}")
E_F0 = h2m * (3 * pi ** 2 * n_carrier / valleys) ** (2 / 3)
z_cold = zero_term(L, 1.5 * n_carrier / E_F0)
kT_hot = kB * 600
z_hot = zero_term(L, compressibility(fermi_level(n_carrier, kT_hot), kT_hot))
print(f"G=0 term at 0, 300, 600 K: {1e3 * z_cold:.3f}, {1e3 * z4:.3f}, "
      f"{1e3 * z_hot:.3f} meV")
lengths = [1 / (2 * np.sqrt((mu + 1j * pi * kT) * mm / h2m_free).imag)
           for mm in (0.3, 0.6)]
print(f"Friedel decay length, axis mass 0.3 and 0.6: "
      f"{lengths[0]:.3f}, {lengths[1]:.3f} nm")
C_el = C_vac / 6.5
kap_el = np.sqrt(4 * pi * C_el * dndmu)
print(f"eps_r 6.5: screening length {1 / kap_el:.4f} nm, images "
      f"{1e3 * 0.5 * Z ** 2 * C_el * image_sum(L, kap_el):.4f} meV")
print(f"first level spacing at the band minimum, isotropic mass: {h2m * (2 * pi / L) ** 2:.3f} eV")
print("finished without a failed check")
```

It prints:

```
REDUCED UNITS (C = kappa = Z = 1), Gaussian width 0.3
isolated self-energy: 0.573016
L | error, G=0 dropped | error, G=0 kept | -2 pi/L^3
 4 | -7.8045e-02 | 2.0129e-02 | -9.8175e-02
 6 | -2.7557e-02 | 1.5323e-03 | -2.9089e-02
 8 | -1.2127e-02 | 1.4507e-04 | -1.2272e-02
10 | -6.2679e-03 | 1.5246e-05 | -6.2832e-03
12 | -3.6344e-03 | 1.6974e-06 | -3.6361e-03
power of L between L=10 and 12: -2.989
corner potential, L=10: -0.01240; -4 pi/L^3: -0.01257
neutral pair error, L=12, d=4: -4.378e-05
Madelung constant alpha: 2.837297; c: 0.1333
f(0.5) direct: 2.37052; small-x series: 2.37062
HEAVILY n-DOPED SiC, rough parameters
carriers: 1.0e+20 cm^-3; eps_r: 10.0; T: 300.0 K
valleys: 3; mass per valley: 0.4 m_e; Z: 1
C: 0.14400 eV nm; kT: 0.02585 eV
Fermi level above band edge: 0.0878 eV
dn/dmu: 1.4673 per eV nm^3
screening length: 0.6137 nm; kappa: 1.6294 nm^-1
carriers in the full screening cloud: 1.000000
L nm | carriers | kappa L | images meV | G=0 term meV | sum meV
2 | 0.80 | 3.259 | 12.53442 | -42.5966 | -30.0621
3 | 2.70 | 4.888 | 1.32127 | -12.6212 | -11.2999
4 | 6.40 | 6.518 | 0.17596 | -5.3246 | -5.1486
5 | 12.50 | 8.147 | 0.02628 | -2.7262 | -2.6999
6 | 21.60 | 9.777 | 0.00419 | -1.5777 | -1.5735
unscreened Madelung error, 4 nm: -51.07 meV
NEGLECTED EFFECTS (4 nm cell unless stated)
images, 4 nm, Gaussian charge: Yukawa 0.1807, Lindhard 0.1823 meV
images, 6 nm, Gaussian charge: Yukawa 0.0043, Lindhard 0.0065 meV
local cubic-response 1/volume term: 4.093 meV (other route 4.093)
local linear induced/mean density at one screening length: 1.266
Fermi-level shift: linear 10.649, full 11.059 meV
relative change of G=0 term by 0 K exchange, thermal dn/dmu: -0.223
G=0 term at 0, 300, 600 K: -4.918, -5.325, -6.563 meV
Friedel decay length, axis mass 0.3 and 0.6: 1.413, 0.999 nm
eps_r 6.5: screening length 0.4948 nm, images 0.0539 meV
first level spacing at the band minimum, isotropic mass: 0.235 eV
finished without a failed check
```
